**Interface shear at the free end of a matched via**

For a bonded via with the same elastic constants as its wafer, the interface shear just below the free surface tends to $E\varepsilon/[\pi(1-\nu)]$, where $E$ is the Young modulus, $\nu$ the Poisson ratio and $\varepsilon$ the mismatch strain. The program asserts, by symbolic differentiation evaluated at a sample point, that the point-load field is in equilibrium and has the stated stresses. It compares the one-dimensional integral for a pressure disc with a two-dimensional sum of point loads, and asserts the surface limit, the dependence on direction near the edge and the total shear force. A finite-element calculation that starts from the mismatch strain must reproduce the deep stresses within 1% of the axial stress, and the interface shear at three depths within 2.5% of the limit. The output gives a deep axial stress of 650 MPa and a limiting shear of 206.9 MPa. Further runs with rough values for copper, cubic silicon (stiffness averaged around the via axis) and an oxide liner give 185 to 232 MPa at a depth of 0.1 µm; these are estimates and are not asserted. They do not bound the shear nearer the surface: with the liner it keeps falling toward the surface. The printed yield figures show that copper with a yield stress of 250 MPa would flow before the shear predicted by the elastic model is reached.

## Verification by program

```python
"""
Result under test: a via bonded in a half-space of equal elastic constants,
with isotropic mismatch strain eps on cooling, has interface shear
    |sigma_rz(r=a, z->0+)| = E*eps / (pi*(1-nu)).
E: Young modulus, nu: Poisson ratio, a: via radius, z: depth into the solid,
p = E*eps/(1-nu): axial stress deep in the via.
Lengths inside the functions are in units of a; moduli are in GPa.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

E_MATCHED, NU, EPS = 130.0, 0.28, 0.0036
RADIUS_UM, WAFER_UM = 5.0, 100.0
p = E_MATCHED * EPS / (1 - NU)
limit_shear = p / np.pi


# ---- Point load on a half-space: check field by differentiation ----------
def check_point_load():
    x, y, z = sp.symbols("x y z", positive=True)
    nu = sp.Rational(7, 25)
    R = sp.sqrt(x**2 + y**2 + z**2)
    phi = 1 / (2 * sp.pi * R)
    F = sp.log(R + z) / (2 * sp.pi)
    X = (x, y, z)
    # displacement times 2G, for unit load
    u = [-(1 - 2 * nu) * sp.diff(F, x) - z * sp.diff(phi, x),
         -(1 - 2 * nu) * sp.diff(F, y) - z * sp.diff(phi, y),
         2 * (1 - nu) * phi - z * sp.diff(phi, z)]
    div = sum(sp.diff(u[i], X[i]) for i in range(3))

    def stress(i, j):
        s = (sp.diff(u[i], X[j]) + sp.diff(u[j], X[i])) / 2
        return s + (nu / (1 - 2 * nu) * div if i == j else 0)

    point = {x: sp.Rational(7, 10), y: sp.Rational(2, 5),
             z: sp.Rational(9, 10)}

    def value(expression):
        return float(expression.subs(point).evalf(30))

    for i in range(3):
        balance = sum(sp.diff(stress(i, j), X[j]) for j in range(3))
        assert abs(value(balance)) < 1e-12
    assert abs(value(stress(0, 2) + 3*x*z**2 / (2*sp.pi*R**5))) < 1e-12
    assert abs(value(stress(2, 2) + 3*z**3 / (2*sp.pi*R**5))) < 1e-12
    # the surface is free of traction away from the load
    for i in range(3):
        top = stress(i, 2).subs(z, 0).subs(point).evalf(30)
        assert abs(float(top)) < 1e-12
    # a horizontal plane carries the whole unit load
    carried = quad(lambda q: 3 * 0.7**3 * q / (q*q + 0.49)**2.5,
                   0, np.inf)[0]
    assert abs(carried - 1) < 1e-7


check_point_load()


# ---- Uniform pressure on a disc ------------------------------------------
def disc_shear(r, z):
    """|sigma_rz|/p at radius r <= 1 and depth z, by the chord integral."""
    def integrand(psi):
        c = np.cos(psi)
        reach = r*c + np.sqrt(max(0.0, 1 - (r*np.sin(psi))**2))
        reach = max(reach, 0.0)
        return c * reach**3 / (reach**2 + z**2)**1.5
    return quad(integrand, 0, np.pi, points=[np.pi/2], limit=500)[0] / np.pi


def disc_shear_sum(r, z):
    """Same quantity as a two-dimensional sum of point loads."""
    def kernel(angle, q):
        dx, dy = r - q*np.cos(angle), q*np.sin(angle)
        return 3*dx*z*z*q / (2*np.pi*(dx*dx + dy*dy + z*z)**2.5)
    return 2 * dblquad(kernel, 0, 1, 0, np.pi,
                       epsabs=1e-9, epsrel=1e-9)[0]


for r_test, z_test in ((1.0, 0.3), (0.8, 0.3), (1.0, 1.2)):
    assert abs(disc_shear(r_test, z_test)
               - disc_shear_sum(r_test, z_test)) < 1e-6
assert abs(np.pi * disc_shear(1.0, 1e-3) - 1) < 1e-4
# off the interface: the ratio z^2/(z^2+d^2), with small curvature error
d = 1e-4
for ratio in (0.5, 1.0, 2.0):
    local = ratio**2 / (1 + ratio**2)
    assert abs(np.pi * disc_shear(1 - d, ratio*d) - local) < 2e-3
assert abs(np.pi * disc_shear(1 - d, 0.01*d)) < 1e-3
total_force = quad(lambda s: disc_shear(1.0, s), 0, 1)[0]
total_force += quad(lambda s: disc_shear(1.0, s), 1, np.inf)[0]
assert abs(total_force - 0.5) < 1e-4


# ---- Finite elements, directly from the mismatch strain ------------------
def isotropic(E, nu):
    """Stiffness for strains (rr, tt, zz, rz), engineering shear."""
    lam, G = E*nu / ((1 + nu)*(1 - 2*nu)), E / (2*(1 + nu))
    D = np.zeros((4, 4))
    D[:3, :3] = lam
    D[range(3), range(3)] += 2*G
    D[3, 3] = G
    return D


def graded(length, base=0.004, growth=0.1):
    span = np.log1p(length / base)
    return base * np.expm1(np.linspace(0, span, int(span/growth) + 2))


def solve_via(D_via, D_wafer, D_liner=None, liner=0.0, clamp_top=False):
    """Half of a wafer, cut at its mid-plane; outer rim is free.
    Returns depths, interface shear, and stresses of all cells (GPa)."""
    inner = graded(1.0)
    r = np.concatenate((1 - inner[::-1], 1 + graded(19.0)[1:]))
    z = graded(0.5 * WAFER_UM / RADIUS_UM)
    nr, nz, n_via = len(r), len(z), len(inner) - 1
    i = np.repeat(np.arange(nr - 1), nz - 1)
    j = np.tile(np.arange(nz - 1), nr - 1)
    dr, dz = r[i+1] - r[i], z[j+1] - z[j]
    nodes = np.stack((i*nz + j, (i+1)*nz + j,
                      (i+1)*nz + j+1, i*nz + j+1), axis=1)
    dof = np.stack((2*nodes, 2*nodes + 1), axis=2).reshape(len(i), 8)
    in_via = i < n_via
    D = np.where(in_via[:, None, None], D_via, D_wafer)
    if D_liner is not None:
        centre = 0.5 * (r[i] + r[i+1])
        D[(~in_via) & (centre < 1 + liner)] = D_liner
    free = np.where(in_via[:, None], -EPS*np.array([1., 1., 1., 0.]), 0.0)

    def strain_matrix(s, t):
        N = np.array([(1-s)*(1-t), s*(1-t), s*t, (1-s)*t])
        Nr = np.array([-(1-t), 1-t, t, -t]) / dr[:, None]
        Nz = np.array([-(1-s), -s, s, 1-s]) / dz[:, None]
        radius = r[i] + s*dr
        B = np.zeros((len(i), 4, 8))
        B[:, 0, 0::2] = Nr
        B[:, 1, 0::2] = N / radius[:, None]
        B[:, 2, 1::2] = Nz
        B[:, 3, 0::2] = Nz
        B[:, 3, 1::2] = Nr
        return B, radius

    K = np.zeros((len(i), 8, 8))
    load = np.zeros((len(i), 8))
    gauss = (0.5 - 0.5/np.sqrt(3), 0.5 + 0.5/np.sqrt(3))
    for s in gauss:
        for t in gauss:
            B, radius = strain_matrix(s, t)
            w = radius * dr * dz / 4
            BtD = np.transpose(B, (0, 2, 1)) @ D
            K += w[:, None, None] * (BtD @ B)
            load += w[:, None] * (BtD @ free[:, :, None])[:, :, 0]
    size = 2 * nr * nz
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    A = coo_matrix((K.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    f = np.bincount(dof.ravel(), weights=load.ravel(), minlength=size)
    fixed = np.zeros(size, dtype=bool)
    fixed[2*np.arange(nz)] = True                    # axis: u_r = 0
    fixed[2*(np.arange(nr)*nz + nz-1) + 1] = True    # mid-plane: u_z = 0
    if clamp_top:
        fixed[2*np.arange(nr)*nz + 1] = True
    keep = np.flatnonzero(~fixed)
    u = np.zeros(size)
    u[keep] = spsolve(A[keep][:, keep].tocsc(), f[keep],
                      permc_spec="MMD_AT_PLUS_A")
    B, _ = strain_matrix(0.5, 0.5)
    strain = (B @ u[dof][:, :, None])[:, :, 0] - free
    sigma = (D @ strain[:, :, None])[:, :, 0].reshape(nr-1, nz-1, 4)
    shear = 0.5 * (sigma[n_via-1, :, 3] + sigma[n_via, :, 3])
    return 0.5*(z[1:] + z[:-1]), shear, sigma, n_via


D_matched = isotropic(E_MATCHED, NU)
# No free surface: deep stresses of an infinite via
_, _, deep, n_via = solve_via(D_matched, D_matched, clamp_top=True)
deep_rr, deep_zz = deep[0, 0, 0], deep[0, 0, 2]
outside_zz = deep[n_via, 0, 2]
assert abs(deep_rr - p/2) < 0.01*p
assert abs(deep_zz - p) < 0.01*p
assert abs(outside_zz) < 0.01*p
assert np.max(np.abs(deep[:, :, 3])) < 1e-6*p

# Free surface: signed shear against the disc-pressure formula
depth, shear_matched, _, _ = solve_via(D_matched, D_matched)
fem_depths = (0.02, 0.1, 0.5)
for s in fem_depths:
    fem = np.interp(s, depth, shear_matched)
    # 2.5 percent: cell size and finite wafer
    assert abs(fem + p*disc_shear(1.0, s)) < 0.025*limit_shear

# ---- Neglected effects, with rough typical material values ---------------
E_CU, NU_CU, YIELD_CU = 120.0, 0.34, 0.25
C11, C12, C44 = 166.0, 64.0, 80.0
E_OX, NU_OX, LINER_UM = 70.0, 0.17, 0.2
DELTA_CTE = 14e-6
D_cu = isotropic(E_CU, NU_CU)


def cubic_turned(angle):
    """Cubic stiffness (001 wafer) turned about the via axis."""
    c, s = np.cos(angle), np.sin(angle)
    Q = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
    C = np.zeros((3, 3, 3, 3))
    for a in range(3):
        for b in range(3):
            C[a, a, b, b] = C11 if a == b else C12
            if a != b:
                C[a, b, a, b] = C[a, b, b, a] = C44
    C = np.einsum("ai,bj,ck,dl,ijkl->abcd", Q, Q, Q, Q, C, optimize=True)
    pairs = ((0, 0), (1, 1), (2, 2), (0, 2))
    return np.array([[C[m + n] for n in pairs] for m in pairs])


D_si = np.mean([cubic_turned(t) for t in np.arange(8)*np.pi/8], axis=0)
cases = {
    "matched": shear_matched,
    "Cu constants in via": solve_via(D_cu, D_matched)[1],
    "Cu via, anisotropic Si": solve_via(D_cu, D_si)[1],
    "Cu via, aniso Si, oxide liner": solve_via(
        D_cu, D_si, isotropic(E_OX, NU_OX), LINER_UM/RADIUS_UM)[1],
}
half_depth = brentq(lambda s: disc_shear(1.0, s) - 0.5/np.pi, 0.05, 5)
mises_deep = abs(deep_zz - deep_rr)
assert abs(mises_deep - p/2) < 0.01*p
yield_strain = 2*(1 - NU)*YIELD_CU / E_MATCHED

# ---- Output --------------------------------------------------------------
MPA = 1000.0
print(f"Young modulus: {E_MATCHED:.0f} GPa")
print(f"Poisson ratio: {NU:.2f}")
print(f"mismatch strain: {EPS:.4f}")
print(f"via radius: {RADIUS_UM:.1f} um; wafer: {WAFER_UM:.0f} um")
print(f"deep axial stress p: {p*MPA:.1f} MPa")
print(f"deep radial stress p/2: {p/2*MPA:.1f} MPa")
print(f"FEM deep axial stress: {deep_zz*MPA:.1f} MPa")
print(f"FEM deep radial stress: {deep_rr*MPA:.1f} MPa")
print(f"LIMIT of interface shear p/pi: {limit_shear*MPA:.1f} MPa")
print("interface shear magnitude, half-space formula:")
for um in (0.005, 0.05, 0.1, 0.5, 2.5, 5.0):
    value = p*disc_shear(1.0, um/RADIUS_UM)*MPA
    print(f"  depth {um:.3f} um: {value:.1f} MPa")
print(f"depth of half the limit: {half_depth*RADIUS_UM:.2f} um")
print("shear 0.5 nm inside the interface:")
for nm in (0.05, 0.5, 5.0):
    value = p*disc_shear(1 - d, nm/(1000*RADIUS_UM))*MPA
    print(f"  depth {nm:.2f} nm: {value:.1f} MPa")
print(f"integral of shear over depth / (p a): {total_force:.4f}")
print("FEM signed interface shear (z into solid, cooling), MPa")
print("  at depths 0.1, 0.5, 2.5 um:")
for name, profile in cases.items():
    v = [np.interp(s, depth, profile)*MPA for s in fem_depths]
    print(f"  {name}: {v[0]:.1f}, {v[1]:.1f}, {v[2]:.1f}")
print(f"rough Cu: E {E_CU:.0f} GPa, nu {NU_CU:.2f}")
print(f"rough Si: C11 {C11:.0f}, C12 {C12:.0f}, C44 {C44:.0f} GPa")
print(f"rough oxide: E {E_OX:.0f} GPa, nu {NU_OX:.2f}, {LINER_UM} um")
print(f"rough expansion difference: {DELTA_CTE*1e6:.0f} ppm/K")
print(f"cooling that gives the strain: {EPS/DELTA_CTE:.0f} K")
print(f"rough Cu yield stress: {YIELD_CU*MPA:.0f} MPa")
print(f"Cu yield in pure shear: {YIELD_CU/np.sqrt(3)*MPA:.0f} MPa")
print(f"deep von Mises stress, elastic, matched via: {p/2*MPA:.0f} MPa")
print(f"von Mises from limit shear alone: "
      f"{np.sqrt(3)*limit_shear*MPA:.0f} MPa")
print(f"mismatch strain at deep yield, matched via: {yield_strain:.5f}")
print(f"cooling at deep yield, matched via: {yield_strain/DELTA_CTE:.0f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Young modulus: 130 GPa
Poisson ratio: 0.28
mismatch strain: 0.0036
via radius: 5.0 um; wafer: 100 um
deep axial stress p: 650.0 MPa
deep radial stress p/2: 325.0 MPa
FEM deep axial stress: 649.6 MPa
FEM deep radial stress: 324.3 MPa
LIMIT of interface shear p/pi: 206.9 MPa
interface shear magnitude, half-space formula:
  depth 0.005 um: 206.9 MPa
  depth 0.050 um: 206.9 MPa
  depth 0.100 um: 206.7 MPa
  depth 0.500 um: 204.2 MPa
  depth 2.500 um: 170.4 MPa
  depth 5.000 um: 118.3 MPa
depth of half the limit: 5.81 um
shear 0.5 nm inside the interface:
  depth 0.05 nm: 2.0 MPa
  depth 0.50 nm: 103.5 MPa
  depth 5.00 nm: 204.9 MPa
integral of shear over depth / (p a): 0.5000
FEM signed interface shear (z into solid, cooling), MPa
  at depths 0.1, 0.5, 2.5 um:
  matched: -206.8, -204.2, -170.3
  Cu constants in via: -209.2, -210.9, -180.3
  Cu via, anisotropic Si: -232.0, -233.1, -199.9
  Cu via, aniso Si, oxide liner: -185.3, -220.6, -195.2
rough Cu: E 120 GPa, nu 0.34
rough Si: C11 166, C12 64, C44 80 GPa
rough oxide: E 70 GPa, nu 0.17, 0.2 um
rough expansion difference: 14 ppm/K
cooling that gives the strain: 257 K
rough Cu yield stress: 250 MPa
Cu yield in pure shear: 144 MPa
deep von Mises stress, elastic, matched via: 325 MPa
von Mises from limit shear alone: 358 MPa
mismatch strain at deep yield, matched via: 0.00277
cooling at deep yield, matched via: 198 K
ALL CHECKS PASSED
```
